# Why electron-impact ionization of CF4 yields mainly CF3+: test program

```python
# Result under test: vertical CF4+ states X, A, B lie above CF3+ + F but below
# CF2+ + 2F, relax towards CF3+ + F, and receive most electron-impact ionization.
# Symbols: state_x etc. = vertical ionization energies, lim_* = fragment energy minus
# CF4 energy, stretch = lengthening of one C-F bond, flat = CF3 relaxation (0 to 1),
# B, U, N = orbital binding energy, kinetic energy, electron number; T = impact energy.
# Energies: hartree for total and orbital energies from the electronic-structure
# routines, eV for the energies named above and in the output; lengths: angstrom.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import functools
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, mp, cc, lib, ao2mo
from pyscf.cc import eom_rccsd

lib.num_threads(1)
show = functools.partial(print, flush=True)
EV = const.physical_constants["Hartree energy in eV"][0]
RY = const.physical_constants["Rydberg constant times hc in eV"][0]
A0 = const.physical_constants["Bohr radius"][0] * 1e10
TETRA = np.arccos(-1 / 3)


def molecule(atoms, charge=0, spin=0):
    return gto.M(atom=atoms, basis="cc-pvdz", charge=charge, spin=spin, verbose=0)


def packed_factors(mf):
    return np.vstack([np.array(block) for block in mf.with_df.loop()])


def correlation_spaces(mf):
    """For each spin: fitted occupied-virtual integrals and orbital energies."""
    factors = lib.unpack_tril(packed_factors(mf))
    restricted = mf.mo_coeff.ndim == 2
    sets = ([(mf.mo_coeff, mf.mo_energy, mf.mo_occ)] if restricted else
            list(zip(mf.mo_coeff, mf.mo_energy, mf.mo_occ)))
    spaces = []
    for coeff, energy, occupation in sets:
        occ = np.where(occupation > 0)[0][mf.mol.natm:]
        vir = np.where(occupation == 0)[0]
        ov = np.matmul(np.matmul(coeff[:, occ].T, factors), coeff[:, vir])
        spaces.append((ov, energy[occ], energy[vir]))
    return spaces * 2 if restricted else spaces


def pair_terms(left, right):
    la, oa, va = left
    lb, ob, vb = right
    k = (la.reshape(len(la), -1).T @ lb.reshape(len(lb), -1))
    gaps = (oa[:, None] - va).ravel()[:, None] + (ob[:, None] - vb).ravel()
    shape = (len(oa), len(va), len(ob), len(vb))
    return k.reshape(shape), (k / gaps).reshape(shape)


def mp2_correlation(spaces):
    k, t = pair_terms(spaces[0], spaces[1])
    total = np.sum(k * t)
    for space in spaces:
        k, t = pair_terms(space, space)
        total += 0.5 * np.sum((k - k.transpose(0, 3, 2, 1)) * t)
    return total


def run_scf(atoms, charge=0, spin=0, dm0=None):
    mol = molecule(atoms, charge, spin)
    mf = (scf.RHF(mol) if spin == 0 else scf.UHF(mol)).density_fit()
    mf.conv_tol = 1e-7
    mf.max_cycle = 80
    mf.kernel(dm0)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel(mf.mo_coeff, mf.mo_occ)
    assert mf.converged
    return mf


def solve(atoms, charge=0, spin=0, dm0=None):
    mf = run_scf(atoms, charge, spin, dm0)
    return mf, mf.e_tot + mp2_correlation(correlation_spaces(mf))


def coupled_cluster(mf, keep=0.7):
    """CCSD; closed shells use natural virtuals and an MP2 truncation correction."""
    restricted = mf.mo_coeff.ndim == 2
    plain = scf.RHF(mf.mol) if restricted else scf.UHF(mf.mol)
    factors = packed_factors(mf)
    plain._eri = ao2mo.restore(8, factors.T @ factors, mf.mol.nao_nr())
    plain.mo_coeff, plain.mo_occ = mf.mo_coeff, mf.mo_occ
    plain.mo_energy, plain.e_tot, plain.converged = mf.mo_energy, mf.e_tot, True
    coeff, frozen, correction = mf.mo_coeff, mf.mol.natm, 0.0
    if restricted:
        spaces = correlation_spaces(mf)
        ov, e_occ, e_vir = spaces[0]
        t = pair_terms(spaces[0], spaces[0])[1]
        partner = 2 * t - t.transpose(0, 3, 2, 1)
        density = 2 * np.tensordot(t, partner, axes=([0, 2, 3], [0, 2, 3]))
        occupation, natural = np.linalg.eigh((density + density.T) / 2)
        occupation, natural = occupation[::-1], natural[:, ::-1]
        target = int(np.ceil(keep * len(e_vir)))
        count = int(np.sum(occupation > 0.999 * occupation[target - 1]))
        kept = natural[:, :count]
        e_kept, turn = np.linalg.eigh(kept.T @ (e_vir[:, None] * kept))
        kept = kept @ turn
        small = (np.matmul(ov, kept), e_occ, e_kept)
        correction = mp2_correlation(spaces) - mp2_correlation([small, small])
        nocc = int(np.sum(mf.mo_occ > 0))
        coeff = mf.mo_coeff.copy()
        coeff[:, nocc:] = coeff[:, nocc:] @ np.hstack([kept, natural[:, count:]])
        frozen = list(range(mf.mol.natm)) + list(range(nocc + count, coeff.shape[1]))
    solver = cc.CCSD(plain, frozen=frozen, mo_coeff=coeff)
    solver.conv_tol = 1e-5
    solver.conv_tol_normt = 1e-3
    eris = solver.ao2mo()
    solver.kernel(eris=eris)
    assert solver.converged
    return solver, eris, mf.e_tot + solver.e_corr + correction


def cf3_atoms(r, theta):
    return [("C", (0.0, 0.0, 0.0))] + [
        ("F", (r * np.sin(theta) * np.cos(phi), r * np.sin(theta) * np.sin(phi),
               r * np.cos(theta))) for phi in 2 * np.pi * np.arange(3) / 3]


def cf4_atoms(r, theta, r_leaving):
    return cf3_atoms(r, theta) + [("F", (0.0, 0.0, r_leaving))]


def cf2_atoms(r, degrees):
    half = np.radians(degrees) / 2
    return [("C", (0.0, 0.0, 0.0)),
            ("F", (r * np.sin(half), 0.0, r * np.cos(half))),
            ("F", (-r * np.sin(half), 0.0, r * np.cos(half)))]


def f2_atoms(r):
    return [("F", (0.0, 0.0, 0.0)), ("F", (0.0, 0.0, r))]


def best_length(builder, centre, charge=0, step=0.04):
    x = np.array([-step, 0.0, step])
    energies, guess = [], None
    for d in x:
        mf, energy = solve(builder(centre + d), charge, 0, guess)
        energies.append(energy)
        guess = np.asarray(mf.make_rdm1())
    a, b, _ = np.polyfit(x, np.array(energies) - energies[1], 2)
    shift = -b / (2 * a)
    assert a > 0 and abs(shift) < 1.5 * step
    return centre + shift


# Equilibrium structures from MP2 energies.
r_cf4 = best_length(lambda r: cf4_atoms(r, TETRA, r), 1.33)
r_cf3 = best_length(lambda r: cf3_atoms(r, np.pi / 2), 1.24, charge=1)
r_f2 = best_length(f2_atoms, 1.42)
samples = [(0, 0), (-1, 0), (1, 0), (0, -1), (0, 1), (1, 1)]
e_grid, guess = [], None
for x, y in samples:
    mf, energy = solve(cf2_atoms(1.23 + 0.04 * x, 124 + 8 * y), 1, 1, guess)
    e_grid.append(energy)
    guess = np.asarray(mf.make_rdm1())
design = np.array([[1, x, y, x * x, x * y, y * y] for x, y in samples])
c = np.linalg.solve(design, np.array(e_grid) - e_grid[0])
hessian = np.array([[2 * c[3], c[4]], [c[4], 2 * c[5]]])
move = np.linalg.solve(hessian, -c[1:3])
assert np.linalg.eigvalsh(hessian).min() > 0 and np.abs(move).max() < 1.5
r_cf2, angle_cf2 = 1.23 + 0.04 * move[0], 124 + 8 * move[1]
show("Level: cc-pVDZ, frozen core; no zero-point energy")
show(f"CF4 bond length (MP2): {r_cf4:.3f} angstrom")
show(f"CF3+ bond length (MP2): {r_cf3:.3f} angstrom")
show(f"CF2+ bond length (MP2): {r_cf2:.3f} angstrom")
show(f"CF2+ bond angle (MP2): {angle_cf2:.1f} degrees")
show(f"F2 bond length (MP2): {r_f2:.3f} angstrom")

# Fragment limits; conventional integrals check density fitting on F2.
mf_cf4, e_cf4 = solve(cf4_atoms(r_cf4, TETRA, r_cf4))
mf_cf3, e_cf3_ion = solve(cf3_atoms(r_cf3, np.pi / 2), 1)
mf_f, e_f = solve([("F", (0, 0, 0))], 0, 1)
e_f_ion = solve([("F", (0, 0, 0))], 1, 2)[1]
e_cf3_neutral = solve(cf3_atoms(r_cf4, TETRA), 0, 1)[1]
e_cf2_ion = solve(cf2_atoms(r_cf2, angle_cf2), 1, 1, guess)[1]
e_f2 = solve(f2_atoms(r_f2))[1]
conventional = scf.RHF(molecule(f2_atoms(r_f2)))
conventional.kernel()
e_f2_check = conventional.e_tot + mp.MP2(conventional, frozen=2).kernel()[0]
assert abs(e_f2 - e_f2_check) < 1e-3  # density-fitting error
lim_cf3 = (e_cf3_ion + e_f - e_cf4) * EV
lim_cf2_f2 = (e_cf2_ion + e_f2 - e_cf4) * EV
lim_cf2_2f = (e_cf2_ion + 2 * e_f - e_cf4) * EV
lim_f_ion = (e_cf3_neutral + e_f_ion - e_cf4) * EV
ip_f = (e_f_ion - e_f) * EV
ip_cf3 = (e_cf3_ion - e_cf3_neutral) * EV
show(f"Limit CF3+ + F (MP2): {lim_cf3:.2f} eV")
show(f"Limit CF2+ + F2 (MP2): {lim_cf2_f2:.2f} eV")
show(f"Limit CF2+ + 2F (MP2): {lim_cf2_2f:.2f} eV")
show(f"Limit CF3 + F+ (MP2, CF3 as in CF4): {lim_f_ion:.2f} eV")
show(f"Ionization energy F (MP2): {ip_f:.2f} eV")
show(f"Ionization energy CF3, CF4 shape to relaxed ion: {ip_cf3:.2f} eV")

# Vertical cation states, one member of each degenerate orbital set.
orbital_sets = [range(18, 21), range(15, 18), range(13, 15), range(10, 13)]
assert max(np.ptp(mf_cf4.mo_energy[list(s)]) for s in orbital_sets) * EV < 0.01
cc_cf4, eris_cf4, e_cf4_cc = coupled_cluster(mf_cf4)
eom = eom_rccsd.EOMIP(cc_cf4)
eom.conv_tol = 1e-5
intermediates = eom.make_imds(eris_cf4)
ip = []
for members in orbital_sets:
    start = np.zeros(eom.vector_size())
    start[members[-1] - 5] = 1.0
    root, vector = eom.kernel(nroots=1, guess=[start], imds=intermediates)[:2]
    one_hole = np.abs(np.ravel(vector)[:16])
    assert np.argmax(one_hole) + 5 in members
    ip.append(float(np.real(np.ravel(root)[0])) * EV)
state_x, state_a, state_b, state_c = ip
assert np.all(np.diff(ip) > 0.1)
lim_cf3_cc = (coupled_cluster(mf_cf3)[2] + coupled_cluster(mf_f)[2] - e_cf4_cc) * EV
for name, value in zip(["X 2T1", "A 2T2", "B 2E", "C 2T2"], ip):
    show(f"Vertical {name} (IP-EOM-CCSD): {value:.2f} eV")
show(f"Limit CF3+ + F (CCSD): {lim_cf3_cc:.2f} eV")
for name, value in zip("XAB", ip):
    show(f"Excess of {name} over CF3+ + F (MP2): {value-lim_cf3:.2f} eV")
show(f"CF2+ + F2 limit minus B: {lim_cf2_f2-state_b:.2f} eV")
show(f"CF2+ + 2F limit minus B: {lim_cf2_2f-state_b:.2f} eV")
assert state_x > max(lim_cf3, lim_cf3_cc)
assert state_a < lim_cf2_f2
assert state_b < lim_cf2_2f < state_c
assert lim_f_ion > state_b + 1.0 and ip_f > ip_cf3

# All permutations of x, y, z form the C3v subgroup about the (1,1,1) bond.
c3v = [np.eye(3)[list(p)] for p in itertools.permutations(range(3))]


def reduce_to_c3v(character):
    irreps = [lambda g: 1.0, np.linalg.det, lambda g: np.trace(g) - 1]
    return np.array([round(sum(character(g) * chi(g) for g in c3v) / 6)
                     for chi in irreps])


# The E pair is the traceless part of the functions x^2, y^2, z^2.
t1 = reduce_to_c3v(lambda g: np.linalg.det(g) * np.trace(g))
t2 = reduce_to_c3v(np.trace)
e_pair = reduce_to_c3v(lambda g: np.trace(g * g) - 1)
all_states = t1 + t2 + e_pair
fluorine_hole = reduce_to_c3v(np.trace)
assert np.dot(all_states, [1, 1, 2]) == 8
assert np.any(all_states > fluorine_hole)
for name, count in zip(["T1", "T2", "E", "X+A+B", "CF3+ + F"],
                       [t1, t2, e_pair, all_states, fluorine_hole]):
    show(f"C3v counts A1,A2,E for {name}: {count.tolist()}")

# Follow a pi hole on the departing fluorine from the outside inward.
stretches = np.array([0.0, 0.2, 0.45, 0.8, 1.5])


def path_atoms(stretch, flat):
    r = (1 - flat) * r_cf4 + flat * r_cf3
    theta = (1 - flat) * TETRA + flat * np.pi / 2
    return cf4_atoms(r, theta, r_cf4 + stretch)


reference = scf.RHF(molecule(path_atoms(stretches[-1], 1.0))).density_fit()
reference.kernel()
occupied = reference.mo_coeff[:, reference.mo_occ > 0]
px = [i for i, label in enumerate(reference.mol.ao_labels(fmt=None))
      if label[0] == 4 and label[2] == "2p" and label[3] == "x"]
hole = np.argmax(np.sum(occupied[px] ** 2, axis=0))
dm_full = occupied @ occupied.T
dm = np.array([dm_full, dm_full - np.outer(occupied[:, hole], occupied[:, hole])])
path = np.zeros(len(stretches))
populations = {}
for k in range(len(stretches) - 1, -1, -1):
    flat = min(1.0, stretches[k] / 0.8)
    mf, energy = solve(path_atoms(stretches[k], flat), 1, 1, dm)
    dm = np.asarray(mf.make_rdm1())
    path[k] = (energy - e_cf3_ion - e_f) * EV
    first, last = mf.mol.aoslice_by_atom()[4, 2:4]
    overlap = mf.get_ovlp()
    pop = [np.sum(d * overlap, axis=1)[first:last].sum() for d in dm]
    populations[k] = (9 - sum(pop), pop[0] - pop[1])
    if k == 3:
        rigid = (solve(path_atoms(stretches[k], 0.0), 1, 1, dm)[1]
                 - e_cf3_ion - e_f) * EV
show("UMP2 path energies are relative to CF3+ + F")
for k, d in enumerate(stretches):
    q, s = populations[k]
    show(f"Stretch {d:.2f} angstrom: {path[k]:.2f} eV; "
         f"leaving F charge {q:.2f} e, spin {s:.2f} electrons")
show(f"Rigid CF3 at stretch {stretches[3]:.2f} angstrom: {rigid:.2f} eV")
show(f"Energy saved there by CF3 relaxation: {rigid-path[3]:.2f} eV")
assert path[0] > 0 and np.all(path[1:] < path[0])
assert rigid > path[3] + 0.3
assert abs(populations[4][0]) < 0.3 and populations[4][1] > 0.8

# Electron-impact populations, valence orbitals only.
binding = -mf_cf4.mo_energy[:21] * EV
for members, value in zip(orbital_sets, ip):
    binding[list(members)] = value
binding = binding[5:]
orbitals = mf_cf4.mo_coeff[:, 5:21]
kinetic = np.sum(orbitals * (mf_cf4.mol.intor("int1e_kin") @ orbitals), axis=0) * EV


def beb(T, B, U, N=2):
    if T <= B:
        return 0.0
    t, u = T / B, U / B
    scale = 4 * np.pi * A0**2 * N * (RY / B)**2 / (t + u + 1)
    return scale * (np.log(t) * (1 - t**-2) / 2 + 1 - 1 / t - np.log(t) / (t + 1))


def beb_quadrature(T, B, U, N=2):
    t, u = T / B, U / B
    scale = 4 * np.pi * A0**2 * N * (RY / B)**2 / (t + u + 1)

    def spectrum(w):
        a, b = 1 / (w + 1), 1 / (t - w)
        return -(a + b) / (t + 1) + a**2 + b**2 + np.log(t) * (a**3 + b**3)
    return scale * quad(spectrum, 0, (t - 1) / 2)[0]


for B, U in zip(binding, kinetic):
    if B < 70:
        assert np.isclose(beb(70, B, U), beb_quadrature(70, B, U), rtol=1e-8)
shares = []
for T in [30, 70, 100]:
    sigma = np.array([beb(T, B, U) for B, U in zip(binding, kinetic)])
    shares.append(sigma[-8:].sum() / sigma.sum())
    show(f"BEB at {T} eV: total {sigma.sum():.2f} angstrom^2, "
         f"X+A+B share {100*shares[-1]:.1f} percent")
assert min(shares) > 0.5
print("PASS")
```

Output:

```
Level: cc-pVDZ, frozen core; no zero-point energy
CF4 bond length (MP2): 1.328 angstrom
CF3+ bond length (MP2): 1.240 angstrom
CF2+ bond length (MP2): 1.226 angstrom
CF2+ bond angle (MP2): 125.3 degrees
F2 bond length (MP2): 1.426 angstrom
Limit CF3+ + F (MP2): 14.11 eV
Limit CF2+ + F2 (MP2): 18.85 eV
Limit CF2+ + 2F (MP2): 20.15 eV
Limit CF3 + F+ (MP2, CF3 as in CF4): 22.49 eV
Ionization energy F (MP2): 16.78 eV
Ionization energy CF3, CF4 shape to relaxed ion: 8.40 eV
Vertical X 2T1 (IP-EOM-CCSD): 15.86 eV
Vertical A 2T2 (IP-EOM-CCSD): 17.00 eV
Vertical B 2E (IP-EOM-CCSD): 18.03 eV
Vertical C 2T2 (IP-EOM-CCSD): 21.90 eV
Limit CF3+ + F (CCSD): 13.90 eV
Excess of X over CF3+ + F (MP2): 1.75 eV
Excess of A over CF3+ + F (MP2): 2.89 eV
Excess of B over CF3+ + F (MP2): 3.92 eV
CF2+ + F2 limit minus B: 0.82 eV
CF2+ + 2F limit minus B: 2.12 eV
C3v counts A1,A2,E for T1: [0, 1, 1]
C3v counts A1,A2,E for T2: [1, 0, 1]
C3v counts A1,A2,E for E: [0, 0, 1]
C3v counts A1,A2,E for X+A+B: [1, 1, 3]
C3v counts A1,A2,E for CF3+ + F: [1, 0, 1]
UMP2 path energies are relative to CF3+ + F
Stretch 0.00 angstrom: 2.68 eV; leaving F charge 0.44 e, spin 0.99 electrons
Stretch 0.20 angstrom: 1.41 eV; leaving F charge 0.29 e, spin 1.03 electrons
Stretch 0.45 angstrom: 0.52 eV; leaving F charge 0.15 e, spin 1.02 electrons
Stretch 0.80 angstrom: -0.01 eV; leaving F charge 0.06 e, spin 1.01 electrons
Stretch 1.50 angstrom: -0.18 eV; leaving F charge 0.02 e, spin 1.00 electrons
Rigid CF3 at stretch 0.80 angstrom: 1.96 eV
Energy saved there by CF3 relaxation: 1.97 eV
BEB at 30 eV: total 2.27 angstrom^2, X+A+B share 86.3 percent
BEB at 70 eV: total 5.40 angstrom^2, X+A+B share 75.2 percent
BEB at 100 eV: total 5.95 angstrom^2, X+A+B share 72.8 percent
PASS
```
